**Magnetophonon resonance fields of GaAs**

The program tests $B_N=m\omega_{LO}/(Ne)$, where $m$ is the electron mass in the band, $\omega_{LO}$ the longitudinal optical phonon frequency, $e$ the elementary charge and $N$ the order of the resonance. It asserts that finite-difference Landau levels have the expected energies and that peaks of a numerically integrated scattering rate lie within 1 % of $B_N$ for $N=1,2,3$. The rate uses a constant matrix element, so it tests the positions of peaks in the rate. It doesn't give resistance amplitudes, or the shift of resistance peaks by a smooth background. Further assertions compare the nonparabolic levels with a coupled-band matrix, and the polaron formulas with direct quadrature. The output gives a fundamental field of 20.83 T for a parabolic band and 21.91 T for the transition from level 0 to level 1 in the nonparabolic model. It also gives a resonant polaron displacement of 3.10 meV at zero temperature, counting only the coupling of level 1 to level 0 plus one phonon. Other intermediate levels change this value by roughly a tenth. It is a measure of level disturbance and not a predicted shift of the resistance peak.

## Program and output

```python
"""
Result under test: magnetophonon resonance of bulk n-type GaAs occurs at
    B_N = m * w_LO / (N * e),   i.e.  N * hbar * w_c = hbar * w_LO,
with w_c = e B / m the cyclotron frequency, m the band mass, w_LO the
longitudinal optical phonon frequency and N = 1, 2, 3, ...
N = 1 is the fundamental resonance. Energies are in meV unless noted.
The program also sizes nonparabolicity, polaron effects and broadening.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

hbar, e, m_e, k_B = const.hbar, const.e, const.m_e, const.k
meV = 1e-3 * e

# Inputs: rough typical values for lightly doped GaAs
mass_ratio = 0.067
phonon = 36.0            # meV
gap = 1420.0             # meV, room temperature
eps_inf, eps_static = 10.9, 12.9
temperature = 300.0      # K
mobility = 8000.0        # cm2/Vs
density = 1e15           # cm^-3
mass = mass_ratio * m_e
kT = k_B * temperature / meV

# Resonance fields from the derived formula
cyclotron_per_tesla = hbar * e / mass / meV
orders = (1, 2, 3)
B_res = {N: mass * phonon * meV / (N * hbar * e) for N in orders}
B1 = B_res[1]
mag_length = np.sqrt(hbar / (e * B1))

# Landau levels by finite differences in the Landau gauge, two values of k
x = np.linspace(-70e-9, 70e-9, 2801)
dx = x[1] - x[0]
kinetic = hbar**2 / (2 * mass * dx**2) / meV
for k_y in (0.0, 3e8):
    potential = (hbar * k_y + e * B1 * x)**2 / (2 * mass) / meV
    levels = eigh_tridiagonal(2 * kinetic + potential,
                              -kinetic * np.ones(len(x) - 1),
                              eigvals_only=True, select='i',
                              select_range=(0, 2))
    # tolerance: second-order grid error
    assert np.allclose(levels, phonon * (np.arange(3) + 0.5), rtol=1e-3)
landau_gap = levels[1] - levels[0]

# Phonon absorption rate per carrier from broadened Landau densities of states
step = 0.05
energy = np.arange(0.0, 290.0, step)
shift = int(round(phonon / step))


def scattering_rate(field, half_width):
    w_c = cyclotron_per_tesla * field
    edges = (np.arange(30) + 0.5) * w_c
    z = energy[:, None] - edges[None, :] + 1j * half_width
    dos = w_c * np.sum((1 / np.sqrt(z)).real, axis=1)
    weight = np.exp(-energy[:-shift] / kT) * dos[:-shift]
    return np.sum(weight * dos[shift:]) / np.sum(weight)


def peak_field(N, half_width):
    fields = B_res[N] * np.linspace(0.9, 1.1, 81)
    rates = [scattering_rate(b, half_width) for b in fields]
    best = int(np.argmax(rates))
    assert 0 < best < len(fields) - 1, "peak must lie inside the window"
    return fields[best]


sharp_width = 0.3
B_peak = {N: peak_field(N, sharp_width) for N in orders}
for N in orders:
    # tolerance: field grid and slope of the smooth background
    assert abs(B_peak[N] / B_res[N] - 1) < 0.01

# Collision broadening from the mobility
tau = mass * mobility * 1e-4 / e
collision_width = hbar / tau / meV
B_peak_broad = peak_field(1, collision_width / 2)
assert abs(B_peak_broad / B1 - 1) < 0.05


# Nonparabolic band: E (1 + E/gap) = (n + 1/2) hbar w_c
def nonparabolic_level(n, w_c):
    return gap / 2 * (np.sqrt(1 + 4 * (n + 0.5) * w_c / gap) - 1)


B_nonpar = {}
for N in orders:
    w_root = brentq(lambda w: nonparabolic_level(N, w)
                    - nonparabolic_level(0, w) - phonon, 1.0, 80.0)
    B_nonpar[N] = w_root / cyclotron_per_tesla
    first_order = B_res[N] * (1 + (N + 1) * phonon / (N * gap))
    # tolerance: second order in phonon/gap
    assert abs(B_nonpar[N] / first_order - 1) < 0.003

# Same levels from the coupled-band matrix with ladder operators
size = 40
lower = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
raise_op = lower.conj().T
mom_x = (lower + raise_op) / np.sqrt(2)
mom_y = (lower - raise_op) / (1j * np.sqrt(2))
w_c1 = cyclotron_per_tesla * B_nonpar[1]
coupling = np.sqrt(gap * w_c1 / 2)
zero, one = np.zeros((size, size)), np.eye(size)
band_matrix = np.block([[zero, coupling * mom_x, coupling * mom_y],
                        [coupling * mom_x, -gap * one, zero],
                        [coupling * mom_y, zero, -gap * one]])
eigenvalues = np.linalg.eigvalsh(band_matrix)
conduction = eigenvalues[eigenvalues > 0]
assert abs(conduction[1] - conduction[0] - phonon) < 1e-6

# Froehlich coupling constant and polaron mass
polaron_radius = np.sqrt(hbar**2 / (2 * mass * phonon * meV))
alpha = (e**2 / (4 * np.pi * const.epsilon_0)
         * (1 / eps_inf - 1 / eps_static)
         / (2 * polaron_radius * phonon * meV))


def self_energy(k):
    """Second-order energy / (alpha * phonon energy), k in 1/polaron radius."""
    value = dblquad(lambda mu, q: 1 / (1 + q * q - 2 * k * q * mu),
                    0, np.inf, -1, 1, epsabs=1e-10, epsrel=1e-10)[0]
    return -value / np.pi


k_small = 0.1
curvature = (self_energy(k_small) - self_energy(0.0)) / k_small**2
# tolerance: next term of the expansion in k
assert abs(curvature + 1 / 6) < 2e-3
polaron_mass_shift = alpha / 6

# Oscillator overlap between levels 0 and 1 for a plane wave
for q in (0.5, 1.7):
    overlap = quad(lambda s: np.sqrt(2 / np.pi) * s * np.exp(-s * s)
                   * np.sin(q * s), -10, 10)[0]
    assert abs(overlap**2 - q * q / 2 * np.exp(-q * q / 2)) < 1e-9


# Resonant polaron: level 1 against level 0 plus one phonon, at B1
def reduced_shift(delta):
    root = np.sqrt(delta)
    integral = quad(lambda q: q * q * np.exp(-q * q) / (q + root), 0, 8)[0]
    return alpha / root * integral


delta = brentq(lambda d: d - reduced_shift(d), 1e-4, 1.0)
direct = dblquad(lambda z, q: q**3 * np.exp(-q * q)
                 / ((q * q + z * z) * (z * z + delta)),
                 0, 8, 0, np.inf, epsabs=1e-7, epsrel=1e-7)[0]
# tolerance: quadrature near the corner q = z = 0
assert abs(2 * alpha / np.pi * direct / delta - 1) < 1e-3

# Thermal occupation and capacity of the lowest Landau level
phonon_number = 1 / np.expm1(phonon / kT)
lowest_share = 1 - np.exp(-phonon / kT)
thermal_length = np.sqrt(2 * np.pi * hbar**2 / (mass * kT * meV))
line_density = quad(lambda s: np.exp(-s * s), -10, 10)[0] \
    * np.sqrt(2 * mass * kT * meV) / hbar / (2 * np.pi)
assert abs(line_density * thermal_length - 1) < 1e-8
capacity = 2 / (2 * np.pi * mag_length**2) / thermal_length * 1e-6
assert density / capacity < 0.05, "carriers must be nondegenerate"

# Conversion to atomic units, checked against m * E in Hartree units
B_atomic = B1 / const.value('atomic unit of mag. flux density')
hartree = const.value('Hartree energy')
assert abs(B_atomic / (mass_ratio * phonon * meV / hartree) - 1) < 1e-7

print(f"Band mass: {mass_ratio:.3f} electron masses")
print(f"LO phonon energy: {phonon:.1f} meV")
print(f"Cyclotron energy per tesla: {cyclotron_per_tesla:.4f} meV/T")
for N in orders:
    print(f"Resonance field N={N}, parabolic: {B_res[N]:.2f} T")
print(f"Fundamental field in atomic units: {B_atomic:.3e} a.u.")
print(f"Magnetic length at B1: {mag_length*1e9:.2f} nm")
print(f"Level spacing at B1 by diagonalization: {landau_gap:.3f} meV")
print(f"Half-width in sharp-level rate scan: {sharp_width:.2f} meV")
for N in orders:
    print(f"Peak of computed rate N={N}: {B_peak[N]:.2f} T")
print(f"Band gap (rough): {gap/1000:.2f} eV")
for N in orders:
    print(f"Resonance field N={N}, nonparabolic: {B_nonpar[N]:.2f} T")
print(f"Nonparabolic rise of B1: {100*(B_nonpar[1]/B1-1):.1f} %")
print(f"Dielectric constants (rough): {eps_inf:.1f}, {eps_static:.1f}")
print(f"Polaron radius: {polaron_radius*1e9:.2f} nm")
print(f"Froehlich coupling constant: {alpha:.4f}")
print(f"Polaron mass increase: {100*polaron_mass_shift:.1f} %")
print(f"Resonant polaron displacement: {delta*phonon:.2f} meV")
print(f"Displacement / phonon energy: {100*delta:.1f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {kT:.2f} meV")
print(f"Phonon occupation number: {phonon_number:.3f}")
print(f"Mobility (rough): {mobility:.0f} cm2/Vs")
print(f"Scattering time: {tau*1e12:.3f} ps")
print(f"Mobility times B1: {mobility*1e-4*B1:.1f}")
print(f"Collision width hbar/tau: {collision_width:.2f} meV")
print(f"Rate peak N=1 with this broadening: {B_peak_broad:.2f} T")
print(f"Share of carriers in lowest level: {100*lowest_share:.0f} %")
print(f"Carrier density (rough): {density:.1e} cm^-3")
print(f"Thermal capacity of lowest level: {capacity:.2e} cm^-3")
print("verified")
```

Printed output:

```
Band mass: 0.067 electron masses
LO phonon energy: 36.0 meV
Cyclotron energy per tesla: 1.7279 meV/T
Resonance field N=1, parabolic: 20.83 T
Resonance field N=2, parabolic: 10.42 T
Resonance field N=3, parabolic: 6.94 T
Fundamental field in atomic units: 8.864e-05 a.u.
Magnetic length at B1: 5.62 nm
Level spacing at B1 by diagonalization: 36.000 meV
Half-width in sharp-level rate scan: 0.30 meV
Peak of computed rate N=1: 20.83 T
Peak of computed rate N=2: 10.42 T
Peak of computed rate N=3: 6.94 T
Band gap (rough): 1.42 eV
Resonance field N=1, nonparabolic: 21.91 T
Resonance field N=2, nonparabolic: 10.82 T
Resonance field N=3, nonparabolic: 7.18 T
Nonparabolic rise of B1: 5.2 %
Dielectric constants (rough): 10.9, 12.9
Polaron radius: 3.97 nm
Froehlich coupling constant: 0.0716
Polaron mass increase: 1.2 %
Resonant polaron displacement: 3.10 meV
Displacement / phonon energy: 8.6 %
Temperature: 300 K
Thermal energy: 25.85 meV
Phonon occupation number: 0.331
Mobility (rough): 8000 cm2/Vs
Scattering time: 0.305 ps
Mobility times B1: 16.7
Collision width hbar/tau: 2.16 meV
Rate peak N=1 with this broadening: 20.89 T
Share of carriers in lowest level: 75 %
Carrier density (rough): 1.0e+15 cm^-3
Thermal capacity of lowest level: 6.06e+17 cm^-3
verified
```
